\section*{Why Melt-Grown (001) GaAs Wafers Often Show W-Shaped Dislocation Density}

\section{The result}

A crystal that is hotter on its axis than at its surface can be sheared strongly at the centre and at the rim, and weakly in a ring between them. For a long, elastically isotropic [001] cylinder with a parabolic radial temperature profile and no temperature variation along the axis, the resolved shear stress summed over the slip systems has its minimum at 0.54 to 0.62 of the radius, depending on azimuth. If dislocations multiply more where the stresses on the individual systems exceed the critical value by more, their density along a wafer diameter traces a W.

The step from stress to density is an assumption. The W also has conditions: weak thermal stress gives a U, and certain temperature variations along the axis remove the central peak.

\section{Thermal stress in the cylinder}

Let the radius be $R$, put $x=r^2/R^2$, and let
\[
T=T_c-\Delta T\,x,\qquad \varepsilon_0=\alpha\Delta T,
\]
where $\alpha$ is the thermal expansion coefficient. Tension is positive. The side is free, there is no net axial force, and the ends are far away. The material is first taken as isotropic, with Young's modulus $E$ and Poisson ratio $\nu$. The uniform part $T_c$ causes free expansion without stress, so the free strain that matters is $-\varepsilon_0x$.

Write the axial free strain as $-\eta\varepsilon_0x$. Here $\eta=1$; other values will describe temperature variation along the axis. With radial displacement $u(r)$ and uniform axial strain $e$, Hooke's law reads
\begin{align*}
u'&=[\sigma_r-\nu(\sigma_\theta+\sigma_z)]/E-\varepsilon_0x,\\
u/r&=[\sigma_\theta-\nu(\sigma_r+\sigma_z)]/E-\varepsilon_0x,\\
e&=[\sigma_z-\nu(\sigma_r+\sigma_\theta)]/E-\eta\varepsilon_0x .
\end{align*}
Radial equilibrium requires $\sigma_\theta=\sigma_r+r\sigma_r'$. Try $\sigma_r=-s(1-x)$, which vanishes at the free side. Since $r\,dx/dr=2x$,
\[
\sigma_\theta=-s(1-x)+2sx=-s(1-3x),\qquad
\sigma_r+\sigma_\theta=-s(2-4x).
\]
The third Hooke equation gives $\sigma_z=\nu(\sigma_r+\sigma_\theta)+Ee+E\eta\varepsilon_0x$. The area element is proportional to $dx$, so the area averages of $x$ and $2-4x$ are $1/2$ and $0$. Zero axial force therefore gives $e=-\eta\varepsilon_0/2$, and
\[
\sigma_z=-\left(\nu s+\tfrac14E\eta\varepsilon_0\right)(2-4x).
\]

The two in-plane strains come from one displacement, so $r\varepsilon_\theta'+\varepsilon_\theta-\varepsilon_r=0$. The pieces are $r\sigma_\theta'=6sx$, $r\sigma_r'=2sx$, $r\sigma_z'=8\nu sx+2E\eta\varepsilon_0x$ and $\sigma_\theta-\sigma_r=2sx$. Hence
\[
\frac{(6-2\nu-8\nu^2)s}{E}-2\nu\eta\varepsilon_0-2\varepsilon_0
+\frac{2(1+\nu)s}{E}=0,
\]
or
\[
s=\frac{E\varepsilon_0(1+\nu\eta)}{4(1-\nu^2)} .
\]
All conditions are met, and linear elasticity has a unique stress under them, so the trial form is the solution. For $\eta=1$,
\[
s=\frac{E\alpha\Delta T}{4(1-\nu)},\qquad \sigma_z=-s(2-4x).
\]

At the centre the stresses are $(\sigma_r,\sigma_\theta,\sigma_z)=(-s,-s,-2s)$; at the rim they are $(0,2s,2s)$. The hot core is compressed and the cool rim stretched. Shear depends on differences between these components. Near the centre the axial stress differs from two equal in-plane stresses. Measured from the mean in-plane stress, this difference is $-s(1-2x)$. It shrinks on the way out and vanishes at $x=1/2$, while the in-plane difference $\sigma_\theta-\sigma_r=2sx$ grows from zero. The weakly sheared ring lies somewhat inside $x=1/2$, where the shrinking source has become comparable to the growing one.

\section{Projection on the slip systems}

To cover later cases, write $\sigma_z=-(1+k)s(1-2x)$; the basic model has $k=1$. Let $\phi$ be the azimuth from [100]. Rotation to the cube axes gives
\begin{align*}
\sigma_{xx}&=-s(1-2x+x\cos2\phi),\\
\sigma_{yy}&=-s(1-2x-x\cos2\phi),\\
\sigma_{xy}&=-sx\sin2\phi .
\end{align*}
GaAs slips on $\{111\}$ planes along $\langle110\rangle$. For unit plane normal $\mathbf n$ and unit slip direction $\mathbf b$, the resolved stress is $\tau=\mathbf n\cdot\boldsymbol\sigma\cdot\mathbf b$. On the plane (111), the directions $[1\bar10]$, $[10\bar1]$ and $[01\bar1]$ give
\[
\sqrt6\,\tau=\sigma_{xx}-\sigma_{yy},\quad
\sigma_{xx}+\sigma_{xy}-\sigma_{zz},\quad
\sigma_{yy}+\sigma_{xy}-\sigma_{zz}.
\]
A half-turn about $z$ yields a second plane with the same magnitudes. Reflection in $y$ yields the other two planes, with $\sigma_{xy}$ reversed.

Define $c=|\cos2\phi|$, $d=|\sin2\phi|$, $P=c+d$, $Q=|c-d|$ and $w=k(1-2x)$. In units of $s/\sqrt6$, four systems carry $2cx$. The other eight carry $|w+Px|$, $|w-Px|$, $|w+Qx|$ and $|w-Qx|$, each twice. Because $|a+b|+|a-b|=2\max(|a|,|b|)$, the sum over all twelve is
\[
\Sigma=8cx+4\max(|w|,Px)+4\max(|w|,Qx).
\]

Take $k=1$. Since $P^2=1+2cd$ and $P^2+Q^2=2$, we have $1\le P\le\sqrt2$ and $Q\le1$. The sum then has three stretches:
\begin{itemize}
\item For $x<1/(2+P)$, $\Sigma=8-(16-8c)x$, which falls at every azimuth.
\item For $1/(2+P)<x<1/(2+Q)$, $\Sigma=4+(8c+4P-8)x$, with slope $4(3c+d-2)$.
\item Beyond $1/(2+Q)$ no term decreases, and $\Sigma$ rises.
\end{itemize}
The minimum is therefore at $x=1/(2+P)$ if $3c+d>2$, and otherwise at $1/(2+Q)$. The smallest radius occurs for $P=\sqrt2$ and is $0.541R$. The largest occurs at the changeover $3c+d=2$ and is $0.623R$.

At the rim $\Sigma=8c+4P+4\ge8$, so the rim is never below the centre. Along [100], centre, minimum and rim have $\Sigma=8,\ 16/3,\ 16$; along [110] they have $8,\ 8/3,\ 8$. The pattern has fourfold symmetry.

\section{The threshold: none, U or W}

Let $\tau_c$ be the critical resolved shear stress and $t=\sqrt6\,\tau_c/s$. As a measure of multiplication take the total excess, the sum of $|\tau|-\tau_c$ over those systems where it is positive. Density is assumed to increase with this excess; no proportionality is needed.

Slip starts where the largest single factor, $L=\max(2cx,\,|w|+Px)$, exceeds $t$. At the centre $L=1$. At the rim $L=1+P$, which reaches $1+\sqrt2$. Hence for $1<t<1+\sqrt2$ slip occurs towards the rim but not at the centre, and the profile is a U: on every diameter for $t<2$, and only on those with $1+P>t$ for larger $t$.

For $t<1$ the centre slips too. On a given ray, $|w|+Px$ falls as $1-(2-P)x$ until $x=1/2$ and then rises. If $c\le d$, the minimum of $L$ is $P/2$, between $1/2$ and $1/\sqrt2$. If $c>d$, the term $2cx$ takes over earlier, at $x=1/(2+c-d)$, and the minimum is $2c/(2+c-d)$. With $c=\cos\psi$ and $d=\sin\psi$, the derivative of this expression vanishes when
\[
-d(2+c-d)+c(c+d)=1-2d=0,
\]
so $d=1/2$, $c=\sqrt3/2$, and the minimum of $L$ there is $\sqrt3-1$. This exceeds the end values $1/\sqrt2$ and $2/3$. An unbroken slip-free ring thus exists for $\sqrt3-1<t<1$. It breaks into patches for $1/2<t<\sqrt3-1$, and below $t=1/2$ slip occurs everywhere.

\section{A 100 mm wafer}

Take $R=50$ mm, $\Delta T=15$ K, $\alpha=7\times10^{-6}$ K$^{-1}$, $\tau_c=0.5$ MPa and cubic stiffnesses $C_{11},C_{12},C_{44}=100,45,50$ GPa. These are rough values in the regime of hot GaAs. The isotropic model uses the [001] constants $E=72.07$ GPa and $\nu=0.3103$:
\[
s=\frac{72070\times7\times10^{-6}\times15}{4(1-0.3103)}\ \text{MPa}
=2.74\ \text{MPa}.
\]
Thus $s/\sqrt6=1.12$ MPa and $t=0.5/1.12=0.446$. Slip occurs everywhere, but unequally. Total stress and excess, in MPa, are:

\begin{center}
\begin{tabular}{rrrrr}
$r$ (mm) & [100] sum & excess & [110] sum & excess\\
0 & 8.96 & 4.96 & 8.96 & 4.96\\
20 & 7.53 & 2.09 & 6.09 & 2.09\\
30 & 6.45 & 2.09 & 3.23 & 0.87\\
35 & 8.78 & 2.78 & 4.39 & 0.39\\
50 & 17.92 & 13.92 & 8.96 & 6.96
\end{tabular}
\end{center}

The excess is W-shaped in both directions, but the threshold moves its minima. Along [100] the three groups of four systems carry $2x$, $1-x$ and $|1-3x|$. The last group drops below threshold at $x=(1-t)/3$, and the first enters at $x=t/2$. The minimum is at this entry, $r=23.6$ mm. Along [110] the first group is absent, and the excess falls until $|1-3x|$ re-enters at $x=(1+t)/3$, or $r=34.7$ mm.

With $\tau_c$ and the other parameters held fixed, $t$ varies as $1/\Delta T$. Rim slip begins at $\Delta T=2.8$ K and centre slip at 6.7 K. The clean ring breaks at 9.1 K, and the last clean patches vanish at 13.4 K. In this radial-only model, lowering the radial temperature difference therefore turns the W into a U before it suppresses slip altogether. The cooling rate must then fall in proportion to $\Delta T$. At a fixed cooling rate the temperature variation along the axis changes too, and the central stress can rise instead.

\section{Cubic elasticity}

For a cubic crystal let $S_{ij}$ be the compliances, with $E=1/S_{11}$ and $\nu=-S_{12}/S_{11}$. Eliminating $\sigma_z$ at uniform axial strain leaves in-plane compliances $\beta_{11}=S_{11}-S_{12}^2/S_{11}$ and $\beta_{12}=S_{12}-S_{12}^2/S_{11}$, and thermal strain $(1+\nu)\alpha T$. With $\sigma_{xx}=F_{yy}$, $\sigma_{yy}=F_{xx}$ and $\sigma_{xy}=-F_{xy}$, compatibility becomes
\[
\beta_{11}(F_{xxxx}+F_{yyyy})+(2\beta_{12}+S_{44})F_{xxyy}
+(1+\nu)\alpha\nabla^2T=0 .
\]
The choice $F=\tfrac14sR^2(1-x)^2$ reproduces the same in-plane stresses. Its fourth derivatives are $F_{xxxx}=F_{yyyy}=6s/R^2$ and $F_{xxyy}=2s/R^2$, while $\nabla^2T=-4\Delta T/R^2$. All terms are constant, so
\[
s=\frac{2(1+\nu)\alpha\Delta T}{6\beta_{11}+2\beta_{12}+S_{44}} .
\]
The pattern survives; its amplitude and $k$ change. Here $s=3.28$ MPa and $k=0.775$. Relative to the isotropic model, the central sum drops by 7\% to 8.30 MPa, and the [100] rim rises by about 19\% to 21.4 MPa. The minimum of the sum moves inward, to between $0.51R$ and $0.58R$. The four temperature differences of the wafer example become 2.6, 7.2, 7.9 and 11.2 K, so the unbroken clean ring exists only between 7.2 and 7.9 K.

\section{Temperature variation along the axis}

A linear axial temperature gradient causes no stress, because its free strain is compatible. A quadratic term $m\Delta T\,z^2/R^2$ does. Add the displacements
\[
u_r=m\varepsilon_0\frac{z^2r}{R^2},\qquad
u_z=\frac{m\varepsilon_0}{R^2}\left(\frac{z^3}{3}-zr^2\right).
\]
They match the in-plane expansion and give no shear, since $2zr-2zr=0$. Their axial strain falls short of free expansion by $m\varepsilon_0x$. The earlier solution therefore applies with $\eta=1-m$. Comparing the two forms of $\sigma_z$ gives
\[
k=2\nu-1+\frac{E\eta\varepsilon_0}{2s}
=2\nu-1+\frac{2\eta(1-\nu^2)}{1+\nu\eta}.
\]

Heat flow fixes $m$. If the material cools at rate $q$ and has thermal diffusivity $\kappa$, then $\kappa\nabla^2T=-q$. Since $\nabla^2T=(2m-4)\Delta T/R^2$,
\[
m=2-\frac{qR^2}{2\kappa\Delta T}.
\]
The radial-only model, $m=0$, thus describes a cylinder cooling at $4\kappa\Delta T/R^2$, or 259 K/h for $\kappa=0.03$ cm$^2$/s. Steady conduction has $m=2$, $\eta=-1$ and $k=-3$. The core-type stress difference is reversed and, relative to $s$, three times as large, while $s$ falls to 1.44 MPa. The W remains: 14.1, 4.0 and 18.9 MPa at centre, minimum and rim along [100].

Between these limits the W can fail. Near the centre along [100], $\Sigma=8|k|+(8-16|k|)x$, so the sum peaks at the centre in this direction only if $|k|>1/2$. In the isotropic example that peak is absent for $0.43<m<1.07$, and the central shear vanishes at $m=0.78$. Along [110] the sum keeps its central peak except at that one value.

The excess behaves differently. When $|k|s/\sqrt6<\tau_c$ no system slips at the centre, so the excess has no central peak at any azimuth. In the isotropic example this happens for about $0.43<m<1.12$.

At fixed $\Delta T$, the heat balance places the [100] window of the sum at cooling rates of roughly 120 to 200 K/h. With the cubic stiffnesses the window starts near $m=0.29$, which raises the upper rate to about 220 K/h.

\section{Beside real crystals}

For growth at 8 mm/h, material in an axial gradient of 5 K/mm cools at 40 K/h, so $m=1.69$ and $k=-1.97$. These are local values, since this curvature changes the gradient by about 1 K/mm over one radius. The isotropic sums along [100] become 10.6, 4.3 and 16.0 MPa: still a W, with the centre 18\% above the radial-only value. These are rough growth conditions, and both gradients differ widely between furnaces.

One assumption that real crystals break is elasticity. The thermal strain gradient at the rim is $2\alpha\Delta T/R$. Dividing by the Burgers vector $b=0.4$ nm gives the scale of the dislocation density that could accommodate it, $2\alpha\Delta T/(Rb)\approx10^3$ cm$^{-2}$. Thermal strain acts in all directions while slip directions are fixed, so several families of dislocations are needed and the total is a few times larger. Undoped GaAs grown by the liquid-encapsulated Czochralski method typically contains roughly $10^4$ to $10^5$ cm$^{-2}$, so plastic relaxation can be substantial. The stresses above are driving stresses, not residual stresses in a finished wafer, and the relaxed values are not calculated here.

A smaller effect is the cooler rim's greater strength. If $\tau_c\propto\exp(U/k_BT)$ with a rough $U=0.4$ eV, a rim 15 K below a centre at 1450 K has $\tau_c$ higher by 3.4\%. Crystal ends can matter much more. In the radial-only isotropic example, the summed stress along [100] one radius from a free flat end is nearly flat, 4.2 to 4.4 MPa from the centre out to $0.5R$, with the centre slightly below its surroundings. At half a radius the centre is the minimum and does not slip. At two radii the central value has recovered to 8.8 MPa. With the axial variation of the growth example, the W persists at these depths. Non-parabolic profiles, inherited dislocations and their later motion can also alter the pattern. The numerical output follows.

\section*{Computed results}
\begin{verbatim}
Radius 50 mm; centre-to-rim drop 15 K
Rough expansion 7.0e-06 1/K; critical stress 0.50 MPa
Rough C11, C12, C44: 100, 45, 50 GPa
Derived [001] E 72.07 GPa; Poisson ratio 0.3103
Stress amplitude s 2.743 MPa; s/sqrt(6) 1.120 MPa
Threshold t 0.446 (dimensionless)
Centre radial, hoop, axial stress: -2.743, -2.743, -5.486 MPa
Rim radial, hoop, axial stress: 0, 5.486, 5.486 MPa
Minimum radius over azimuth: 0.541 to 0.623 R
Profile: r (mm); sum, excess [100] (MPa); sum, excess [110] (MPa)
     0   8.959   4.959   8.959   4.959
    10   8.601   4.242   8.242   4.242
    20   7.526   2.092   6.092   2.092
    25   6.719   1.599   4.480   1.360
    30   6.450   2.092   3.225   0.867
    35   8.780   2.780   4.390   0.390
    40  11.468   5.855   5.734   2.121
    45  14.514   9.662   7.257   4.406
    50  17.918  13.918   8.959   6.959
Excess minimum [100]: 1.481 MPa at 23.6 mm
Excess minimum [110]: 0.320 MPa at 34.7 mm
Temperature drop where rim slip begins: 2.77 K
Temperature drop where centre slip begins: 6.70 K
Temperature drop where unbroken clean ring ends: 9.15 K
Temperature drop where last clean patches end: 13.39 K
Cases: total stress at centre, minimum, rim (MPa)
  basic: s = 2.743 MPa, k = 1.000
    [100]: 8.959, 5.976, 17.918
    [110]: 8.959, 2.992, 8.959
  cubic elastic: s = 3.278 MPa, k = 0.775
    [100]: 8.297, 6.509, 21.411
    [110]: 8.297, 3.254, 10.705
  steady conduction: s = 1.444 MPa, k = -3.000
    [100]: 14.146, 4.046, 18.861
    [110]: 14.146, 2.023, 14.146
  growth: s = 1.644 MPa, k = -1.970
    [100]: 10.580, 4.285, 15.950
    [110]: 10.580, 2.143, 10.580
No central peak along [100] for m 0.427 to 1.065
Centre shear vanishes at m 0.776
Growth inputs: 8 mm/h, 5 K/mm, diffusivity 0.030 cm2/s
Growth cooling 40.0 K/h; curvature m 1.691
Cooling rate for radial-only model (m = 0): 259.2 K/h
Rough activation 0.4 eV at 1450 K: rim critical stress up 3.40 percent
Density matching rim thermal-strain gradient: 1050 cm^-2 (Burgers vector 0.4 nm)
\end{verbatim}
